# Oxide Thickness Inferred from Tunnel Current through a Rough Film: a numerical check

```python
"""
Result under test: for Gaussian oxide thickness (mean d0, deviation sigma) and
local tunnel current J0*exp(-d/lam), the thickness inferred from the average
current is d0 - sigma**2/(2*lam), if a uniform-film calibration is used.
lam is the decay length of CURRENT. Lengths in nm, energies in eV, voltages in V.
The example has rough typical parameters of thin silicon dioxide on silicon.
A separate Schroedinger calculation tests the assumed exponential current law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expi, expit
from scipy.stats import norm, gamma

# Rough typical inputs
d0, sigma, xi = 2.0, 0.15, 10.0       # mean, deviation, lateral correlation
phi, volt = 3.1, 0.5                  # barrier and oxide voltage
m_ox, m_z, m_t = 0.4, 0.92, 0.19      # masses / electron mass
fermi, temp = 0.10, 300.0             # Fermi level above band edge, temperature
eps_ox = 3.9                          # relative permittivity of the oxide
h2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
kb = const.k / const.e                                # eV/K

# Decay length: closed trapezoid formula against the action integral
inv_lam = 4 / 3 * np.sqrt(m_ox / h2) * (phi**1.5 - (phi - volt)**1.5) / volt
lam = 1 / inv_lam
for thickness in (1.0, 2.0, 3.0):
    action = 2 * quad(lambda x: np.sqrt(m_ox * (phi - volt * x / thickness) / h2),
                      0, thickness)[0]
    assert abs(action - thickness / lam) < 1e-8


def grid_average(func, mean, dev):
    """Gaussian average by direct trapezoidal summation."""
    x = np.linspace(mean - 14 * dev, mean + 14 * dev, 20001)
    return np.sum(func(x) * norm.pdf(x, mean, dev)) * (x[1] - x[0])


def quadrature_bias(dev, decay):
    mean_current = grid_average(lambda x: np.exp(-x / decay), d0, dev)
    return d0 + decay * np.log(mean_current)


# Main formula against the definition
for dev in (0.05, 0.10, 0.15, 0.20):
    for decay in (0.07, lam, 0.15):
        assert abs(quadrature_bias(dev, decay) - dev**2 / (2 * decay)) < 1e-9
bias = quadrature_bias(sigma, lam)
enhancement = grid_average(lambda x: np.exp(-(x - d0) / lam), d0, sigma)

# Current-weighted distribution and the area carrying half of the current
x = np.linspace(d0 - 14 * sigma, d0 + 14 * sigma, 40001)
share = norm.pdf(x, d0, sigma) * np.exp(-(x - d0) / lam)
share /= share.sum()
centre = np.sum(x * share)
width = np.sqrt(np.sum((x - centre)**2 * share))
half_thickness = np.interp(0.5, np.cumsum(share), x)
half_area = norm.cdf(half_thickness, d0, sigma)
assert abs(centre - (d0 - sigma**2 / lam)) < 1e-8
assert abs(width - sigma) < 1e-8
assert abs(half_area - norm.cdf(-sigma / lam)) < 2e-4

# Cut at zero thickness, tested where the cut matters strongly


def cut_factor(mean, dev, decay):
    return norm.cdf((mean - dev**2 / decay) / dev) / norm.cdf(mean / dev)


thin_mean, thin_dev = 0.5, 0.2
numerator = quad(lambda y: norm.pdf(y, thin_mean, thin_dev) * np.exp(-y / lam),
                 0, 2.5, epsabs=1e-12)[0]
denominator = quad(lambda y: norm.pdf(y, thin_mean, thin_dev), 0, 2.5)[0]
untruncated = np.exp(-thin_mean / lam + thin_dev**2 / (2 * lam**2))
thin_factor = numerator / denominator / untruncated
assert thin_factor < 0.9
assert abs(thin_factor - cut_factor(thin_mean, thin_dev, lam)) < 1e-6
cut_distance = (d0 - sigma**2 / lam) / sigma

# Calibration on rough films, then reading a film of different roughness
means = np.linspace(1.7, 2.3, 7)
logs = [np.log(grid_average(lambda y: np.exp(-y / lam), m, sigma)) for m in means]
slope, intercept = np.polyfit(means, logs, 1)
other_dev = 0.20
other_log = np.log(grid_average(lambda y: np.exp(-y / lam), d0, other_dev))
calibrated_bias = d0 - (other_log - intercept) / slope
assert abs(calibrated_bias - (other_dev**2 - sigma**2) / (2 * lam)) < 1e-8

# Skewed thickness distributions against the cumulant series
skew = 0.2
shape, scale = 4 / skew**2, sigma * skew / 2
y = np.linspace(-shape * scale, 1.99, 60001)
density = gamma.pdf(y, shape, loc=-shape * scale, scale=scale)
skew_biases = {}
fourth = (6 / shape) * sigma**4 / (24 * lam**3)
for sign in (1, -1):
    average = np.sum(density * np.exp(-sign * y / lam)) * (y[1] - y[0])
    skew_biases[sign] = lam * np.log(average)
    third = sigma**2 / (2 * lam) - sign * skew * sigma**3 / (6 * lam**2)
    assert abs(skew_biases[sign] - third) < 1.5 * fourth
    assert abs(skew_biases[sign] - third - fourth) < 0.6 * fourth

# Finite area: correlated random surfaces against the variance formula
strength = sigma**2 / lam**2
area_factor = np.pi * xi**2 * (expi(strength) - np.euler_gamma - np.log(strength))
n_grid, spacing = 128, 2.5
side = n_grid * spacing
coord = np.fft.fftfreq(n_grid, 1 / n_grid) * spacing
corr = np.exp(-(coord[:, None]**2 + coord[None, :]**2) / xi**2)
filt = np.sqrt(np.maximum(np.fft.fft2(corr).real, 0))
rng = np.random.default_rng(7)
samples = []
for _ in range(800):
    noise = (rng.standard_normal((n_grid, n_grid))
             + 1j * rng.standard_normal((n_grid, n_grid)))
    surface = np.fft.ifft2(filt * np.fft.fft2(noise))
    for part in (surface.real, surface.imag):
        samples.append(np.mean(np.exp(-sigma * part / lam)))
samples = np.array(samples)
sim_spread = samples.std(ddof=1) / samples.mean()
formula_spread = np.sqrt(area_factor) / side
# Tolerances allow for the sampling error of 1600 surfaces
assert abs(samples.mean() / enhancement - 1) < 0.02
assert abs((sim_spread / formula_spread)**2 - 1) < 0.18
micron_scatter = lam * np.sqrt(area_factor) / 1000
small_spread = np.sqrt(area_factor) / 100

# Capacitance average, with the Gaussian confined to positive thickness
pos = np.linspace(d0 - 10 * sigma, d0 + 10 * sigma, 20001)
weights = norm.pdf(pos, d0, sigma)
weights /= weights.sum()
cap_bias = d0 - 1 / np.sum(weights / pos)
assert abs(cap_bias - sigma**2 / d0) < 3 * sigma**4 / d0**3

# Lateral tunnelling spot and the smoothing estimate
kappa = 1 / (2 * lam)
q = np.linspace(-12, 12, 4001)
r = np.linspace(-4, 4, 801)
amplitude = np.cos(np.outer(r, q)) @ np.exp(-q**2 * d0 / (2 * kappa))
spot = np.sqrt(np.sum(r**2 * amplitude**2) / np.sum(amplitude**2))
assert abs(spot - np.sqrt(d0 / (2 * kappa))) < 1e-4
for length in (1.0, xi):
    one_axis = quad(lambda z: norm.pdf(z, 0, np.sqrt(2) * spot)
                    * np.exp(-z**2 / length**2), -6, 6)[0]
    smoothing = one_axis**2
    assert abs(smoothing - 1 / (1 + 4 * spot**2 / length**2)) < 1e-7

# Full current through the barrier; no exponential law is assumed here
thick = np.linspace(0.8, 2.9, 43)


def current_curve(volts, kelvin=temp, image=0.0, n_slices=40, n_energy=30):
    """Current density in A/cm^2 at each thickness; image/d lowers the barrier."""
    node, weight = np.polynomial.legendre.leggauss(n_energy)
    t, w = (node + 1) / 2, weight / 2
    top = 0.6
    e_n, w_n = (top * t**2)[:, None], (2 * top * t * w)[:, None]
    e_t, w_t = (top * t)[None, :], (top * w)[None, :]
    prefactor = (2 * const.e * m_t * const.m_e / (2 * np.pi**2 * const.hbar**3)
                 * const.e**2 * 1e-4)       # two valleys, spin included
    result = []
    for d, v in zip(thick, volts):
        k_left = np.sqrt(m_z * e_n / h2)
        k_right = np.sqrt(m_z * (e_n + v) / h2)
        psi = np.ones((n_energy, n_energy), complex)
        flux = 1j * k_right / m_z * psi     # derivative divided by mass
        step = d / n_slices
        for j in range(n_slices - 1, -1, -1):
            height = (phi - image / d - v * (j + 0.5) / n_slices
                      - e_n - e_t * (1 - m_t / m_ox))
            decay = np.sqrt(m_ox * height / h2)
            ch, sh = np.cosh(decay * step), np.sinh(decay * step)
            psi, flux = (ch * psi - m_ox / decay * sh * flux,
                         ch * flux - decay / m_ox * sh * psi)
        incident = (psi + flux * m_z / (1j * k_left)) / 2
        transmission = k_right / k_left / np.abs(incident)**2
        total = e_n + e_t
        filled = (expit((fermi - total) / (kb * kelvin))
                  - expit((fermi - v - total) / (kb * kelvin)))
        result.append(prefactor * np.sum(w_n * w_t * transmission * filled))
    return np.array(result)


def infer(curve):
    """Return bias, local decay length, uniform current and average current."""
    mean = np.sum(curve * norm.pdf(thick, d0, sigma)) * (thick[1] - thick[0])
    log_curve = CubicSpline(thick, np.log(curve))
    inferred = brentq(lambda d: log_curve(d) - np.log(mean), thick[0], thick[-1])
    return d0 - inferred, -1 / log_curve(d0, 1), np.exp(log_curve(d0)), mean


fixed = np.full(thick.size, volt)
full_bias, full_lam, uniform_j, rough_j = infer(current_curve(fixed))
fine_bias = infer(current_curve(fixed, n_slices=80, n_energy=60))[0]
hot_bias = infer(current_curve(fixed, kelvin=400.0))[0]
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
image_strength = coulomb * np.log(2) / eps_ox               # midplane, metal plates
image_bias = infer(current_curve(fixed, image=image_strength))[0]
series = 0.4                  # oxide-equivalent thickness of silicon layer, nm
shared = volt * thick / d0 * (d0 + series) / (thick + series)
shared_bias = infer(current_curve(shared))[0]
assert abs(fine_bias - full_bias) < 5e-4
assert abs(full_lam / lam - 1) < 0.05
for trial in (full_bias, hot_bias, image_bias, shared_bias):
    assert abs(trial / bias - 1) < 0.08

mean_field = 10 * volt / d0
thin_field = 10 * volt / centre
rough_breakdown = 10.0        # MV/cm, rough scale used only for comparison
breakdown_thickness = 10 * volt / rough_breakdown
assert thin_field < rough_breakdown


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough typical silicon dioxide on silicon)")
show("mean thickness", d0, "nm")
show("thickness deviation", sigma, "nm")
show("correlation length", xi, "nm")
show("barrier height", phi, "eV")
show("oxide voltage", volt, "V")
show("oxide mass / electron mass", m_ox)
show("silicon normal mass / electron mass", m_z)
show("silicon transverse mass / electron mass", m_t)
show("Fermi level above band edge", fermi, "eV")
show("temperature", temp, "K")
print("MAIN RESULT")
show("current decay length", lam, "nm")
show("sigma / decay length", sigma / lam)
show("average-current enhancement", enhancement)
show("thickness bias", bias, "nm")
show("thickness bias", bias * 10, "angstrom")
show("inferred thickness", d0 - bias, "nm")
show("centre of current-weighted thickness", centre, "nm")
show("area carrying half the current", 100 * half_area, "%")
for dev in (0.10, 0.20):
    show(f"bias for deviation {dev:.2f} nm", quadrature_bias(dev, lam), "nm")
show("0.20 nm film, calibrated at 0.15 nm: bias", calibrated_bias, "nm")
show("capacitance thickness bias", cap_bias, "nm")
print("FULL BARRIER CALCULATION")
show("local current decay length", full_lam, "nm")
show("uniform-film current density", uniform_j, "A/cm2")
show("rough-film current density", rough_j, "A/cm2")
show("thickness bias", full_bias, "nm")
show("bias shift on refining slices and energies", fine_bias - full_bias, "nm", 2)
show("bias at 400 K", hot_bias, "nm")
show("midplane image lowering at mean thickness", image_strength / d0, "eV")
show("bias with image lowering", image_bias, "nm")
show("silicon layer as oxide-equivalent thickness", series, "nm")
show("bias with voltage shared with silicon", shared_bias, "nm")
print("OTHER LIMITS")
show("current centre above zero thickness", cut_distance, "deviations")
show("cut factor, 0.5 nm mean and 0.2 nm deviation", thin_factor)
show("bias, skewness +0.2", skew_biases[1], "nm")
show("bias, skewness -0.2", skew_biases[-1], "nm")
show("simulated current spread, 320 nm square", 100 * sim_spread, "%")
show("formula current spread, 320 nm square", 100 * formula_spread, "%")
show("formula current spread, 100 nm square", 100 * small_spread, "%")
show("inferred-thickness scatter, 1000 nm square", micron_scatter, "nm")
show("tunnelling spot deviation per axis", spot, "nm")
show("estimated bias loss by lateral smoothing", 100 * (1 - smoothing), "%")
show("field at mean thickness", mean_field, "MV/cm")
show("field at current-weighted centre", thin_field, "MV/cm")
show("rough breakdown field for comparison", rough_breakdown, "MV/cm")
show("thickness reaching that field", breakdown_thickness, "nm")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical silicon dioxide on silicon)
mean thickness: 2 nm
thickness deviation: 0.15 nm
correlation length: 10 nm
barrier height: 3.1 eV
oxide voltage: 0.5 V
oxide mass / electron mass: 0.4
silicon normal mass / electron mass: 0.92
silicon transverse mass / electron mass: 0.19
Fermi level above band edge: 0.1 eV
temperature: 300 K
MAIN RESULT
current decay length: 0.09144 nm
sigma / decay length: 1.64
average-current enhancement: 3.84
thickness bias: 0.123 nm
thickness bias: 1.23 angstrom
inferred thickness: 1.877 nm
centre of current-weighted thickness: 1.754 nm
area carrying half the current: 5.042 %
bias for deviation 0.10 nm: 0.05468 nm
bias for deviation 0.20 nm: 0.2187 nm
0.20 nm film, calibrated at 0.15 nm: bias: 0.0957 nm
capacitance thickness bias: 0.01138 nm
FULL BARRIER CALCULATION
local current decay length: 0.09295 nm
uniform-film current density: 0.005538 A/cm2
rough-film current density: 0.02037 A/cm2
thickness bias: 0.1211 nm
bias shift on refining slices and energies: -6.4e-09 nm
bias at 400 K: 0.1206 nm
midplane image lowering at mean thickness: 0.128 eV
bias with image lowering: 0.1214 nm
silicon layer as oxide-equivalent thickness: 0.4 nm
bias with voltage shared with silicon: 0.1196 nm
OTHER LIMITS
current centre above zero thickness: 11.69 deviations
cut factor, 0.5 nm mean and 0.2 nm deviation: 0.6266
bias, skewness +0.2: 0.111 nm
bias, skewness -0.2: 0.1384 nm
simulated current spread, 320 nm square: 13.8 %
formula current spread, 320 nm square: 14.12 %
formula current spread, 100 nm square: 45.17 %
inferred-thickness scatter, 1000 nm square: 0.00413 nm
tunnelling spot deviation per axis: 0.4276 nm
estimated bias loss by lateral smoothing: 0.7262 %
field at mean thickness: 2.5 MV/cm
field at current-weighted centre: 2.851 MV/cm
rough breakdown field for comparison: 10 MV/cm
thickness reaching that field: 0.5 nm
every check passed
```
